# Why Alloy and Phonon Scattering Remove the Auger Threshold in Wide Gaps, part 2

The text treats eeh Auger recombination, \(R=Cn^2p\) with electron and hole densities \(n,p\), for non-degenerate carriers on isotropic parabolic bands with gap \(E_g\). Units are Gaussian; \(\beta=1/kT\). Electrons \(\mathbf k_1,\mathbf k_2\) with \(\varepsilon_e=\hbar^2k^2/2m_e\) and a hole \(\mathbf k_h\) with \(\varepsilon_h=\hbar^2k^2/2m_h\), of total kinetic energy \(E\) and total momentum \(\mathbf K\), leave one hot electron \(\mathbf k_f\).

The direct channel has \(\mathbf k_f=\mathbf K\) and
\[E_{th}=\alpha E_g ,\]
\[C_{dir}\simeq\frac{\pi}{2\hbar}\,\frac{g^2}{3q_{th}^2}\,\frac{2\alpha}{\sqrt\pi}\,\frac{\beta^{3/2}\sqrt{E_{th}}}{(1+\alpha)^3}\,e^{-\beta E_{th}} ,\]
with \(\alpha=m_e/(m_e+m_h)\), \(M=2m_e+m_h\), \(q_{th}=(m_e+m_h)K_{th}/M\), \(\hbar^2K_{th}^2/2M=E_{th}\).

The Coulomb vertex uses
\[w(\mathbf q)=g\,\frac{\hat{\mathbf e}\cdot\mathbf q}{q^2},\qquad g=\frac{4\pi e^2\ell}{\epsilon_\infty},\]
where \(\ell=P/E_g\), \(P^2=\hbar^2E_P/2m_0\). The valence p-orbital axis \(\hat{\mathbf e}\) is taken as independent of the hole's momentum and averaged over. The interband overlap is linear, \(\ell\,\hat{\mathbf e}\cdot\mathbf q\); intraband overlaps are set to one.

In the assisted channel a scatterer supplies \(\mathbf Q=\mathbf k_f-\mathbf K\), and \(\varepsilon_e(\mathbf k_f)=E_g+E-s\hbar\omega\): \(s=0\) for the alloy, \(s=+1\) for phonon emission (factor \(N+1\)), \(s=-1\) for absorption (Bose factor \(N\)). Couplings are \(b_e\) to electrons, \(b_h\) to holes; phonons have \(b_e=1\), \(b_h=-1\). For alloy fraction \(x\) and site volume \(\Omega_0\), \(G=x(1-x)\Omega_0\); for phonons
\[G=\frac{2\pi e^2\hbar\omega}{Q^2}\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_0}\Big).\]
With \(\mathbf q=\mathbf k_1+\mathbf k_h\), \(g_f=m_ek_f/2\pi^2\hbar^2\), \(\hat{\mathbf n}\) the direction of \(\mathbf k_f\), and \(X\) equal to \(D\) with \(1\leftrightarrow2\),
\[C_{ind}=\frac{\pi}{2\hbar}\,\langle g_f\,G\,S\rangle ,\qquad S=D^2+X^2-DX,\]
\[D=b_e\,w(\mathbf q)\Big[\frac1{d_a}+\frac1{d_b}\Big]+w(\mathbf k_f-\mathbf k_2)\Big[\frac{b_e}{d_c}+\frac{b_h}{d_d}\Big],\]
\[d_a=E_g+E-\varepsilon_e(\mathbf k_2+\mathbf q),\qquad d_b=\varepsilon_2-\varepsilon_e(\mathbf k_f-\mathbf q)-s\hbar\omega,\]
\[d_c=\varepsilon_1-\varepsilon_e(\mathbf k_1+\mathbf Q)-s\hbar\omega,\qquad d_d=\varepsilon_h-\varepsilon_h(\mathbf k_h+\mathbf Q)-s\hbar\omega .\]
Line (a) scatters the outgoing electron after the Coulomb event; (b), (c), (d) scatter electron 2, electron 1 and the hole before it. Also \(1/d_a+1/d_b=\hbar^2\mathbf q\cdot\mathbf Q/(m_ed_ad_b)\).

Poles need \(E\ge E_{th}\), or \(E\ge E_{th}-\hbar\omega\) for absorption. Carriers below a cutoff under this onset give a finite lower bound, only approximate once denominators are broadened by \(i\eta\). The question now is what is left of \(C_{ind}\) when the carriers are cold.

**A.** Let all \(k_i\to0\), and let \(K\) now denote the final wave number: \(\mathbf Q\to\mathbf k_f=K\hat{\mathbf n}\), \(\hbar^2K^2/2m_e=E_g-s\hbar\omega\). With \(\mu=m_e/m_h\),
\[d_a=E_g,\quad d_b=d_c=-E_g,\quad d_d=-[\mu(E_g-s\hbar\omega)+s\hbar\omega].\]
In (a)+(b), \(d_ad_b=-E_g^2\) and \(\hbar^2K/m_e=2(E_g-s\hbar\omega)/K\); in (c)+(d), \(w=g\,\hat{\mathbf e}\cdot\hat{\mathbf n}/K\). Together
\[D=-\frac{g}{KE_g}\big[2b\,(\hat{\mathbf e}\cdot\hat{\mathbf q})(\hat{\mathbf q}\cdot\hat{\mathbf n})+B\,\hat{\mathbf e}\cdot\hat{\mathbf n}\big],\]
\[b=b_e\Big(1-\frac{s\hbar\omega}{E_g}\Big),\qquad B=b_e+\frac{b_hE_g}{\mu(E_g-s\hbar\omega)+s\hbar\omega},\]
and \(X\) has \(\mathbf q'=\mathbf k_2+\mathbf k_h\) in place of \(\mathbf q\). Use \(\langle e_ie_j\rangle=\langle n_in_j\rangle=\delta_{ij}/3\). In units of \((g/KE_g)^2/3\), the \(\hat{\mathbf e}\) average gives \(D^2\to(4b^2+4bB)(\hat{\mathbf q}\cdot\hat{\mathbf n})^2+B^2\), and the \(\hat{\mathbf n}\) average makes it \(\tfrac43b^2+\tfrac43bB+B^2\), the same for \(X^2\). In \(DX\) the \(b^2\) term is \(4b^2(\hat{\mathbf q}\cdot\hat{\mathbf q}')(\hat{\mathbf q}\cdot\hat{\mathbf n})(\hat{\mathbf q}'\cdot\hat{\mathbf n})\to\tfrac43b^2c_2\) with \(c_2=\langle(\hat{\mathbf q}\cdot\hat{\mathbf q}')^2\rangle\), and the other terms are unchanged. Therefore
\[C_0=\frac{\pi}{2\hbar}\,g_f\,G(K)\Big(\frac{g}{KE_g}\Big)^2\frac13\Big[B^2+\tfrac43bB+\tfrac43b^2(2-c_2)\Big].\]

For \(c_2\): the vectors \(\mathbf q,\mathbf q'\) are Gaussian, with component variance proportional to \(m_e+m_h\) and covariance proportional to \(m_h\) through the shared hole, so their correlation is \(\rho=1-\alpha\) at any temperature. Scale to unit variance and write \(\mathbf q'=\rho\mathbf q+\sigma\mathbf z\), \(\sigma^2=1-\rho^2\), with \(\mathbf z\) independent. Then \(1-c_2=\langle\sigma^2z_\perp^2/q'^2\rangle\), where \(\perp\) refers to \(\mathbf q\). Insert \(1/q'^2=\tfrac12\int_0^\infty du\,e^{-uq'^2/2}\) and set \(y=1+\sigma^2u\). The two transverse components give \(2\sigma^2y^{-2}\), the parallel component gives \(y^{-1/2}e^{-u\rho^2q^2/2y}\), and the average over \(\mathbf q\) turns the exponential into \((1+u\rho^2/y)^{-3/2}=[y/(1+u)]^{3/2}\). With \(v^2=1+u\), so that \(y=\rho^2+\sigma^2v^2\),
\[1-c_2=\int_0^\infty\!\frac{\sigma^2du}{y\,(1+u)^{3/2}}=\frac{2\sigma^2}{\rho^2}\int_1^\infty\!dv\Big[\frac1{v^2}-\frac{\sigma^2}{\rho^2+\sigma^2v^2}\Big]=\frac{2\sigma^2}{\rho^2}\Big[1-\frac{\sigma}{\rho}\arcsin\rho\Big],\]
using \(\pi/2-\arctan(\sigma/\rho)=\arcsin\rho\). This gives \(c_2\to\tfrac13\) for \(\rho\to0\) and \(c_2\to1\) for \(\rho\to1\).

\(C_0\) has no Boltzmann factor. For the alloy, \(g_f\propto E_g^{1/2}\), \(g^2\propto E_g^{-2}\), \((KE_g)^{-2}\propto E_g^{-3}\) and the bracket is independent of \(E_g\), so \(C_0\propto E_g^{-9/2}\) at fixed masses, \(E_P\) and \(b_{e,h}\). Phonon emission survives at \(T=0\) because \(N+1\to1\); absorption freezes out with \(\hbar\omega\). Monte Carlo averages of the full amplitude at 2 K match \(C_0\) within 1% for five couplings, among them \(b_h=0\) and \(B=0\), where the \(c_2\) term stands alone, and give the exponent \(-4.50\).

In this model, for a heavy hole with \(|b_h|\sim|b_e|\), line (d) is the largest term of \(B\): lending \(\mathbf Q\) to the hole costs \(\mu E_g\) rather than \(E_g\). The same fact limits the formula. As \(m_h\to\infty\) in the elastic case, both \(\mu E_g\) and \(E_{th}\) go to zero, the pole reaches thermal energies, and the distinction between the channels is lost. \(C_0\) needs \(kT\ll E_{th}\), or \(kT\ll E_{th}-\hbar\omega\) for absorption.

**Q.** What numbers come out?

**A.** Take round model parameters of rough nitride size, polar and alloyed with a heavy hole: \(E_g=3\) eV, \(m_e=0.2m_0\), \(m_h=1.5m_0\), \(E_P=12\) eV, \(\epsilon_\infty=5\), \(\epsilon_0=10\), \(\hbar\omega=0.09\) eV, \(x=0.15\), \(\Omega_0=0.025\) nm³, \(b_e=-2\) eV, \(b_h=-1\) eV, \(T=300\) K. The values are listed in the numerical output below. One finds \(\alpha=0.1176\), \(E_{th}=0.353\) eV \(=13.65\,kT\), \(\ell=0.2254\) nm, \(g=4\pi(1.44)(0.2254)/5=0.8157\) eV nm², and \(\pi/2\hbar=2.386\times10^{15}\) eV⁻¹s⁻¹.

Direct: \(g^2/3q_{th}^2=0.8157^2/(3\times3.754^2)=0.01574\) eV² nm⁶. Writing \(\beta^{3/2}\sqrt{E_{th}}=\sqrt{13.652}/kT\), the delta average is \(0.1176\times1.128\times(3.695/0.02585)\times1.1176^{-3}\times1.177\times10^{-6}=1.60\times10^{-5}\) eV⁻¹. The product is \(6.0\times10^{8}\) nm⁶/s \(=6.0\times10^{-34}\) cm⁶/s; the Monte Carlo value, \(6.04\times10^{-34}\), differs from the closed form by 0.5%.

Alloy: \(B=-2-1/0.1333=-9.5\) eV, \(c_2=0.759\), bracket \(=90.25+25.33+6.62=122.2\) eV², \(g/KE_g=0.8157/(3.968\times3)=0.0685\) nm³. Then
\[C_0=2.386\times10^{15}\times0.5277\times3.1875\times10^{-3}\times0.0685^2\times\frac{122.2}{3}=7.7\times10^{11}\ \text{nm}^6/\text{s},\]
or \(7.7\times10^{-31}\) cm⁶/s. Phonons: for emission \(b=0.970\), \(B=-5.276\), bracket 22.57, where the opposite charges make \(bB\) negative; \(C_0=2.41\times10^{-31}\) cm⁶/s, and \(2.48\times10^{-31}\) with \(N+1=1.0317\). Absorption has a smaller hole denominator, \(B=-8.317\), and \(C_0=5.80\times10^{-31}\), which \(N=0.0317\) reduces to \(1.84\times10^{-32}\) cm⁶/s.

With 300 K carriers and cutoffs at 0.9 of the pole onset (0.318 eV; 0.237 eV for absorption), the sub-threshold parts are \(9.3\times10^{-31}\), \(3.2\times10^{-31}\) and \(3.0\times10^{-32}\) cm⁶/s. These exceed the cold values by 22%, 28% and about 63%. The cause is that thermal motion brings \(d_d\) closer to its zero: with \(d_d\) held at its cold value, the rise shrinks to about 4% for the alloy and turns into a small decrease for both phonon processes. For the alloy the bound is close to the full result: removing the cutoff and adding \(i\eta\) to the denominators gives \(9.41\) and \(9.35\times10^{-31}\) for \(\eta=10\) and 30 meV, against 9.34, inside the 5% tested. For phonon emission the same procedure gives \(3.2\times10^{-31}\) for both \(\eta\), again close to the bound. For absorption, whose poles lie lower, it gives \(3.8\) and \(3.3\times10^{-32}\) against 3.0, and the value keeps rising as \(\eta\) shrinks, so only the lower bound is used there. In this model the sub-threshold carriers alone thus give an assisted coefficient of \(1.28\times10^{-30}\) cm⁶/s (\(1.28\times10^{-42}\) m⁶/s), some 2000 times the direct one. At \(n=p=5\times10^{17}\) cm⁻³, marginally non-degenerate against \(N_c=2.2\times10^{18}\) cm⁻³, the eeh lifetime \(1/Cn^2\) from these sub-threshold parts is 3.1 μs, against 7 ms for the direct channel alone.

**Q.** What could I measure to tell the channels apart?

**A.** The apparent activation energy \(-d\ln C/d\beta\). The direct formula gives \(E_{th}-\tfrac32kT=0.314\) eV, and the Monte Carlo slope between 280 and 320 K is 0.314 eV. The sub-threshold alloy part gives 0.005 eV and the phonon part 0.017 eV. Part of the latter is occupation: \(-dN/d\beta=\hbar\omega N(N+1)\), so absorption contributes \(\hbar\omega(N+1)=0.093\) eV with weight \(0.30/3.48\) and emission \(\hbar\omega N=0.003\) eV with the remaining weight, about 0.011 eV in all. A measurement also includes the carriers above the cutoff. With them the alloy and phonon values depend on the broadening: about 0.008 and 0.026 eV for \(\eta=10\) meV, 0.007 and 0.022 eV for 30 meV, still far below the direct one. All these values hold the gap fixed. If it shrinks by 0.4 meV/K at fixed masses, the direct value rises by about 0.017 eV and the cold alloy value by about 0.005 eV. In a real device a small activation energy therefore speaks against a direct channel with this threshold, but it does not identify the assisted one, because confinement also relaxes momentum conservation.

The gap dependence also differs. In \(C_{dir}/C_0^{alloy}\) the factor \(g^2\) cancels, removing \(e\), \(\epsilon_\infty\) and \(\ell\), and the ratio scales as \(E_g^2e^{-\alpha E_g/kT}\): \(3.3\times10^{-2}\), \(7.8\times10^{-4}\) and \(1.5\times10^{-5}\) at 2, 3 and 4 eV, other parameters fixed. The assisted coefficient also falls with the gap, but only as a power for the cold alloy term and nearly as a power for phonon emission.

**Q.** How far should I trust the magnitude?

**A.** No overall error has been computed. The corrections sized below lower the alloy coefficient several times and the phonon-emission coefficient about twentyfold. The direct coefficient, and with it the ratio of the channels, is far less secure, since a shift of \(kT\ln10\approx0.06\) eV in \(E_{th}\) changes it tenfold at 300 K. The linear overlap is used at \(q\approx K\), where \(\ell K=0.894\) is not small; the two-band eigenvectors give 0.506, a factor \((0.506/0.894)^2\approx0.3\) in the square of the large-transfer terms, or 0.24 once the hot electron's intraband overlap of 0.863 is included.

The hole is the weakest part of the model. Of the three valence p orbitals, the one along \(\mathbf k\) couples to the conduction band and forms a light hole. The heavy hole's orbitals lie across \(\mathbf k\), where the linear overlap with a band-edge electron vanishes. A heavy mass combined with an overlap along \(\mathbf k\) therefore describes no real hole. In line (d) the scattered hole must take the light branch. Diagonalizing the s–p block at \(K\) with free-electron diagonal terms puts that hole at 0.97 eV instead of 0.400 eV, and together with the interband overlap (0.506 for 0.894) and one intraband overlap (0.863 for 1) this cuts the alloy amplitude of the line fivefold. The same two overlaps also reduce line (c). With both lines corrected, \(B\) for the alloy changes from −9.5 to −2.5 eV and the bracket from 122 to 19 eV²; for phonon emission \(B\) changes from −5.3 to −0.9 and the bracket from 22.6 to about 1.2. The direct channel is overestimated too, because at threshold all momenta are collinear and the heavy-hole overlap vanishes. The factor of 2000 is thus a property of the model, not an estimate for a nitride. An electron 3 eV above the band edge is not on a parabola, and real dispersion changes \(K\), \(g_f\) and \(E_{th}\), the last inside an exponent. The continuum Fröhlich form, the white-noise alloy potential and a constant \(\epsilon_\infty\) are used at wave numbers near 4 nm⁻¹, and the dispersion of \(\epsilon_\infty\) at energies near the gap is ignored. For the heavy hole the Fröhlich constant is 1.5, not small, so stopping at the lowest order in the phonon coupling is itself a rough approximation.

The model also omits interband elements of the scatterer, which enter at the same order in \(\ell\): an intraband Coulomb event followed by recombination through the scatterer. In the cold elastic limit their intermediate states hold two electrons at \(\pm\mathbf k_f\), or an electron and a hole at \(\pm\mathbf k_f\), with denominators \(-2E_g\) and \(-(1+\mu)E_g\), lacking the \(1/\mu\) enhancement of line (d). Once lines (c) and (d) are corrected as above, however, the omitted terms are of the same order as what remains, so the corrected coefficients are not estimates for a real crystal either. They interfere with the terms kept, so the lower bound holds for the model Hamiltonian and not for a real crystal. Further bands, electron–hole correlation, confinement and assisted hhe processes are left out as well. The absence of an exponential in \(E_g/kT\) rests on one point, that \(\mathbf k_f\) is summed freely on the energy shell while the denominators stay finite for cold carriers.

## Computed values

```
Eg = 3.0 eV, EP = 12.0 eV, me = 0.2 m0, mh = 1.5 m0, T = 300.0 K
eps_inf = 5.0, eps_0 = 10.0, hw = 0.09 eV
x = 0.15, Omega0 = 0.025 nm^3, be = -2.0 eV, bh = -1.0 eV
e^2 = 1.4400 eV nm, hbar^2/m0 = 0.07620 eV nm^2, hbar = 6.5821e-16 eV s
kT = 0.02585 eV, M = 1.90 m0, alpha = 0.1176, mu = 0.1333
Eth(eeh) = 0.3529 eV, Eth/kT = 13.652, exp(-Eth/kT) = 1.177e-06
Eth(hhe, same band) = 2.647 eV
Kth = 4.195 1/nm, qth = 3.754 1/nm, K = 3.968 1/nm
l = 0.2254 nm, g = 0.8157 eV nm^2, gf(K) = 0.5277 1/(eV nm^3)
overlap at K: linear = 0.894, two-band = 0.506
rho = 0.8824, c2 = 0.7590, hole denominator mu*Eg = 0.400 eV
Froehlich alpha = 0.550, Bose N = 0.0317
direct: closed form = 6.009e-34, Monte Carlo = 6.04e-34 cm^6/s
alloy: K = 3.968 1/nm, G = 3.1875e-03 nm^3, gf = 0.5277 1/(eV nm^3)
alloy: b = -2.000, B = -9.500 eV, bracket = 122.20 eV^2
alloy: C0 = 7.675e-31, with occupation factor 1.0000: 7.675e-31 cm^6/s
emission: K = 3.908 1/nm, G = 5.3306e-03 eV^2 nm^3, gf = 0.5197 1/(eV nm^3)
emission: b = 0.970, B = -5.276 (pure), bracket = 22.57 (pure)^2
emission: C0 = 2.407e-31, with occupation factor 1.0317: 2.484e-31 cm^6/s
absorption: K = 4.027 1/nm, G = 5.0201e-03 eV^2 nm^3, gf = 0.5355 1/(eV nm^3)
absorption: b = 1.030, B = -8.317 (pure), bracket = 59.50 (pure)^2
absorption: C0 = 5.800e-31, with occupation factor 0.0317: 1.841e-32 cm^6/s
cutoffs: 0.9 Eth = 0.318 eV, 0.9(Eth-hw) = 0.237 eV
300 K sub-threshold MC: alloy = 9.34e-31 cm^6/s
300 K sub-threshold MC: emission = 3.18e-31, absorption = 3.01e-32 cm^6/s
alloy, no cutoff: eta 10 meV = 9.41e-31, eta 30 meV = 9.35e-31 cm^6/s
assisted total = 1.28e-30 cm^6/s = 1.28e-42 m^6/s, assisted/direct = 2125
activation 280-320 K: direct = 0.314 eV, Eth-1.5kT = 0.314 eV
activation 280-320 K: alloy = 0.005 eV, phonon = 0.017 eV
alloy gap exponent dlnC/dlnEg (2 K) = -4.50
Eg = 2.0 eV: closed-form direct/alloy at 300 K = 3.30e-02
Eg = 3.0 eV: closed-form direct/alloy at 300 K = 7.83e-04
Eg = 4.0 eV: closed-form direct/alloy at 300 K = 1.47e-05
n = p = 5e+17 cm^-3, Nc = 2.24e+18 cm^-3
lifetime 1/(C n^2): assisted = 3.12e-06 s, direct = 6.63e-03 s
```
